# Overflow-Free Surface Admittance of a Dielectric Multilayer at Finite Wavevector: test program

```python
# RESULT UNDER TEST
# The electrostatic surface admittance Y (sheet charge per unit potential) of
# a multilayer at in-plane wavevector q follows, layer by layer, from
#     Y_new = (Y + p) / (1 + s*Y),
#     s = d/eps_n * tanh(x)/x,   p = eps_p * q^2 * d * tanh(x)/x,
#     x = q*d*sqrt(eps_p/eps_n),
# without overflow, and gives the series capacitance at q = 0 if the far side
# is grounded.  d: thickness; eps_n, eps_p: relative permittivity normal to
# and in the plane.  Internal units: length nm, wavevector 1/nm, admittance
# eps0/nm.  A layer is (d, eps_n, eps_p); lists run from the far terminator
# to the observed surface.  A grounded terminator has infinite admittance.
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solveh_banded
from scipy.optimize import brentq
from scipy.special import j0

GROUND = math.inf


def layer_terms(layer, q):
    d, eps_n, eps_p = layer
    x = q * d * math.sqrt(eps_p / eps_n)
    ratio = math.tanh(x) / x if x > 0 else 1.0
    return d / eps_n * ratio, eps_p * q * q * d * ratio


def pass_layer(layer, q, load):
    s, p = layer_terms(layer, q)
    if math.isinf(load):
        return 1.0 / s
    return (load + p) / (1.0 + s * load)


def admittance(layers, q, load=GROUND):
    for layer in layers:
        load = pass_layer(layer, q, load)
    return load


def finite_element_admittance(layers, q, left, right, source):
    """Inverse potential of a unit sheet charge at layer boundary 'source'.

    Linear elements for (eps_n phi')' = q^2 eps_p phi; left and right are
    the terminating admittances.
    """
    counts = [max(2000, math.ceil(layer[0] / 0.02)) for layer in layers]
    h = np.repeat([l[0] / n for l, n in zip(layers, counts)], counts)
    stiff = np.repeat([l[1] for l in layers], counts) / h
    mass = q * q * np.repeat([l[2] for l in layers], counts) * h / 6
    diag = np.zeros(len(h) + 1)
    diag[:-1] += stiff + 2 * mass
    diag[1:] += stiff + 2 * mass
    off = mass - stiff
    for node, link, load in ((0, 0, left), (-1, -1, right)):
        if math.isinf(load):
            diag[node] = 1.0
            off[link] = 0.0
        else:
            diag[node] += load
    band = np.zeros((2, len(diag)))
    band[0] = diag
    band[1, :-1] = off
    rhs = np.zeros(len(diag))
    node = sum(counts[:source])
    rhs[node] = 1.0
    return 1.0 / solveh_banded(band, rhs, lower=True)[node]


def precise_admittance(layers, q):
    """Grounded stack by cosh/sinh transfer of (phi, D), 40 digits."""
    phi, disp = mp.mpf(0), mp.mpf(1)
    q = mp.mpf(q)
    for d, eps_n, eps_p in layers:
        d, eps_n, eps_p = mp.mpf(d), mp.mpf(eps_n), mp.mpf(eps_p)
        x = q * d * mp.sqrt(eps_p / eps_n)
        eta = q * mp.sqrt(eps_n * eps_p)
        c, sh = mp.cosh(x), mp.sinh(x)
        phi, disp = c * phi + sh * disp / eta, eta * sh * phi + c * disp
    return disp / phi


def long_wave_coefficients(layers):
    """Series capacitance C0 and the coefficient M of q^2, far side grounded."""
    c0 = 1.0 / sum(d / eps_n for d, eps_n, _ in layers)
    low, moment = 0.0, 0.0
    for d, eps_n, eps_p in layers:
        high = low + c0 * d / eps_n
        moment += eps_p * d * (low**2 + low * high + high**2) / 3
        low = high
    return c0, moment


# ---------------- example parameters (rough typical values) ----------------
oxide = (4.0, 14.0, 14.0)
interlayer = (0.8, 3.9, 3.9)
body = (1000.0, 11.7, 11.7)
gate_stack = [oxide, interlayer]
eps_ref = 3.9
c0, moment = long_wave_coefficients(gate_stack)

# ---------------- tests ----------------
# Differential equation solved directly: anisotropic layers, three terminators.
trial = [(3.0, 20.0, 12.0), (1.0, 4.0, 7.0), (2.0, 9.0, 9.0)]
fe_error = 0.0
for q in (0.03, 0.5, 2.0):
    for load in (GROUND, 0.0, 2.5):
        direct = finite_element_admittance(trial[::-1], q, 0.0, load, 0)
        fe_error = max(fe_error, abs(admittance(trial, q, load) / direct - 1))
assert fe_error < 3e-6  # element size and matrix conditioning

# Sheet charge between the gate stack and the body: admittances add.
two_sided_error = 0.0
for wavelength in (10.0, 100.0):
    q = 2 * math.pi / wavelength
    direct = finite_element_admittance(gate_stack + [body], q, GROUND, GROUND, 2)
    total = admittance(gate_stack, q) + admittance([body], q)
    two_sided_error = max(two_sided_error, abs(total / direct - 1))
assert two_sided_error < 2e-5  # element size 0.02 nm in the body

# Many random layers against high precision, within a linear rounding bound.
mp.mp.dps = 40
rng = np.random.default_rng(7)
random_stack = [(float(10**rng.uniform(-2, 3)), float(rng.uniform(2, 40)),
                 float(rng.uniform(2, 40))) for _ in range(400)]
rounding_error = 0.0
for q in (1e-6, 1e-3, 1.0, 3.0):
    exact = precise_admittance(random_stack, q)
    rounding_error = max(rounding_error,
                         abs(float(admittance(random_stack, q) / exact - 1)))
assert rounding_error < 20 * len(random_stack) * np.finfo(float).eps / 2

# The body overflows cosh at 5 nm wavelength; the recursion stays accurate.
q_short = 2 * math.pi / 5.0
try:
    math.cosh(q_short * body[0])
    overflowed = False
except OverflowError:
    overflowed = True
assert overflowed
assert abs(float(admittance([body], q_short)
                 / precise_admittance([body], q_short) - 1)) < 1e-14

# Largest relative error factor of one layer, by numerical differentiation.
q, probe, step = 0.6, trial[1], 1e-4
x_probe = q * probe[0] * math.sqrt(probe[2] / probe[1])
eta_probe = q * math.sqrt(probe[1] * probe[2])
factors = []
for load in eta_probe * np.logspace(-3, 3, 2001):
    up = pass_layer(probe, q, load * math.exp(step))
    down = pass_layer(probe, q, load * math.exp(-step))
    factors.append(math.log(up / down) / (2 * step))
assert abs(max(factors) / math.exp(-2 * x_probe) - 1) < 1e-5
assert min(factors) > 0

# Long waves: series value, q^2 coefficient, and two-sided bounds.
for layers in (gate_stack, trial):
    series, coefficient = long_wave_coefficients(layers)
    assert abs(admittance(layers, 0.0) / series - 1) < 1e-14
    assert abs(admittance(layers, 1e-12) / series - 1) < 1e-14
    slope = [(admittance(layers, k) - series) / k**2 for k in (0.005, 0.01)]
    assert abs((4 * slope[0] - slope[1]) / 3 / coefficient - 1) < 1e-6
    for k in np.logspace(-4, 2, 200):
        value = admittance(layers, k)
        assert value >= series * (1 - 1e-13)
        assert value <= (series + coefficient * k * k) * (1 + 1e-13)

# Without a grounded far side the series capacitance is not the limit.
k = 1e-5
assert abs(admittance(trial, k, 0.0) / k**2
           / sum(l[2] * l[0] for l in trial) - 1) < 1e-6
assert abs(admittance(trial, k, 5.0 * k) / (5.0 * k) - 1) < 1e-3
load0 = 2.5
assert abs(1 / admittance(trial, 0.0, load0) - 1 / load0
           - 1 / long_wave_coefficients(trial)[0]) < 1e-13

# Short waves: only the nearest layer counts, up to an exponential remainder.
k = 5.0
remainder = admittance(gate_stack, k) / (interlayer[1] * k) - 1
contrast = (oxide[1] - interlayer[1]) / (oxide[1] + interlayer[1])
predicted = 2 * contrast * math.exp(-2 * k * interlayer[0])
assert abs(remainder / predicted - 1) < 1e-3

# Point charge at distance 3 nm from a grounded plane in a uniform medium.
eps_u, dist = 10.0, 3.0
image_error = 0.0
for r in (1.0, 5.0):
    def smooth_part(k):
        both = admittance([(dist, eps_u, eps_u)], k) + eps_u * k
        return (k / both - 1 / (2 * eps_u)) * j0(k * r)
    part = quad(smooth_part, 0, 8, epsabs=1e-12, epsrel=1e-11, limit=300)[0]
    from_recursion = (part + 1 / (2 * eps_u * r)) / (2 * math.pi)
    image = (1 / r - 1 / math.hypot(r, 2 * dist)) / (4 * math.pi * eps_u)
    image_error = max(image_error, abs(from_recursion / image - 1))
assert image_error < 1e-8

# ---------------- worked example ----------------
e, kB, eps0 = const.e, const.k, const.epsilon_0
si_unit = eps0 / 1e-9            # F/m^2 per internal admittance unit
cap_unit = si_unit * 100         # uF/cm^2 per internal admittance unit
ripple_density = 1e11            # elementary charges per cm^2
ripple_charge = ripple_density * 1e4 * e
temperature = 300.0
q10 = 2 * math.pi / 10.0


def total_admittance(q):
    return admittance(gate_stack, q) + admittance([body], q)


print("INPUT, rough values for a gadolinium-oxide gate stack")
print(f"oxide: {oxide[0]} nm, permittivity {oxide[1]}")
print(f"interlayer: {interlayer[0]} nm, permittivity {interlayer[1]}")
print(f"depleted body: {body[0]:.0f} nm, permittivity {body[1]}")
print(f"charge ripple: {ripple_density:.1e} e/cm2"
      f" = {ripple_charge * 100:.5f} uC/cm2")
print(f"admittance unit eps0/nm = {cap_unit:.5f} uF/cm2")
print("LONG WAVES")
print(f"series capacitance C0 = {c0:.5f} eps0/nm = {c0 * cap_unit:.4f} uF/cm2")
print(f"equivalent thickness = {eps_ref / c0:.4f} nm")
print(f"q^2 coefficient M = {moment:.4f} eps0 nm")
q_ten = brentq(lambda k: admittance(gate_stack, k) / c0 - 1.1, 1e-3, 5)
print(f"gate side 10% above C0 at q = {q_ten:.4f} 1/nm,"
      f" wavelength {2 * math.pi / q_ten:.2f} nm")
print(f"same from C0 + M q^2: q = {math.sqrt(0.1 * c0 / moment):.4f} 1/nm")
print(f"RECURSION AT WAVELENGTH 10 nm, q = {q10:.5f} 1/nm")
running = GROUND
for name, layer in (("oxide", oxide), ("interlayer", interlayer)):
    s, p = layer_terms(layer, q10)
    running = pass_layer(layer, q10, running)
    x = q10 * layer[0]
    print(f"{name}: x = {x:.5f}, tanh x = {math.tanh(x):.5f},"
          f" exp(-2x) = {math.exp(-2 * x):.5f}")
    print(f"  s = {s:.5f} nm/eps0, p = {p:.5f} eps0/nm,"
          f" Y = {running:.5f} eps0/nm")
print("TABLE: wavelength nm | gate Y, body Y uF/cm2 | equiv. nm | ripple mV")
for wavelength in (math.inf, 1000.0, 100.0, 30.0, 10.0, 5.0):
    q = 2 * math.pi / wavelength
    y_gate, y_body = admittance(gate_stack, q), admittance([body], q)
    ripple = ripple_charge / ((y_gate + y_body) * si_unit) * 1e3
    print(f"{wavelength:6.0f} | {y_gate * cap_unit:.4f}, {y_body * cap_unit:.4f}"
          f" | {eps_ref / y_gate:.4f} | {ripple:.4f}")
print(f"q=0 ripple / 10 nm ripple = "
      f"{total_admittance(q10) / total_admittance(0.0):.3f}")
x_limit = math.log(2) + math.log(np.finfo(float).max)
print(f"cosh overflows above x = {x_limit:.2f}: in the body below"
      f" wavelength {2 * math.pi * body[0] / x_limit:.2f} nm")
print(f"body x at wavelength 5 nm = {q_short * body[0]:.1f}")

print("NEGLECTED EFFECTS (rough inputs); pairs are q=0, wavelength 10 nm")


def percent_pair(changed, reference):
    return ", ".join(f"{100 * (changed(k) / reference(k) - 1):+.3f}%"
                     for k in (0.0, q10))


def gate_reference(k):
    return admittance(gate_stack, k)


screen = 0.05
print(f"gate screening length {screen} nm: gate Y " + percent_pair(
    lambda k: admittance(gate_stack, k, math.hypot(k, 1 / screen)),
    gate_reference))
fast_eps = 4.0
print(f"oxide permittivity {fast_eps} (ions frozen): gate Y " + percent_pair(
    lambda k: admittance([(oxide[0], fast_eps, fast_eps), interlayer], k),
    gate_reference))
print("oxide in-plane permittivity +10%: gate Y " + percent_pair(
    lambda k: admittance([(oxide[0], oxide[1], 1.1 * oxide[2]), interlayer], k),
    gate_reference))

bending = 0.7
width = body[0] * 1e-9
eps_body = eps0 * body[1]
doping = 2 * eps_body * bending / (e * width**2)
debye = math.sqrt(eps_body * kB * temperature / (e * e * doping)) * 1e9
print(f"doping for this depletion at {bending} V: {doping * 1e-6:.3e} /cm3,"
      f" Debye length {debye:.1f} nm")
print("neutral edge with that length: total Y " + percent_pair(
    lambda k: gate_reference(k)
    + admittance([body], k, body[1] * math.hypot(k, 1 / debye)),
    total_admittance))

mobile = 1e10
y_mobile = e * e * mobile * 1e4 / (kB * temperature) / si_unit
print(f"ideally thin mobile sheet (far too strong at short waves) {mobile:.0e} /cm2 at {temperature:.0f} K: total Y "
      + percent_pair(lambda k: total_admittance(k) + y_mobile, total_admittance))
equal_density = total_admittance(0.0) * si_unit * kB * temperature / e**2
mass_ratio, valleys = 0.19, 2
band_density = (valleys * mass_ratio * const.m_e * kB * temperature
                / (math.pi * const.hbar**2))
print(f"ideally thin sheet density matching total Y at q=0: {equal_density * 1e-4:.3e} /cm2")
print(f"  thermal band density (mass {mass_ratio}, {valleys} valleys):"
      f" {band_density * 1e-4:.3e} /cm2")
print(f"  degeneracy ratio there {equal_density / band_density:.4f},"
      f" at {mobile:.0e} /cm2 {mobile * 1e4 / band_density:.5f}")
spacing = 0.3
print(f"atomic spacing parameter, not an error size, (q*{spacing} nm)^2: wavelength 10 nm"
      f" {(q10 * spacing)**2:.4f}, 5 nm {(q_short * spacing)**2:.4f}")

off_field = e * doping * width / (eps0 * interlayer[1]) * 1e-8
print(f"interlayer field from depletion charge = {off_field:.4f} MV/cm")
voltage = 1.0
field_inter = voltage * c0 / interlayer[1] * 10   # V/nm to MV/cm
field_oxide = voltage * c0 / oxide[1] * 10
print(f"fields at {voltage} V across stack: interlayer {field_inter:.3f},"
      f" oxide {field_oxide:.3f} MV/cm")
break_inter, break_oxide = 10.0, 4.0
print(f"  fraction of rough breakdown ({break_inter:.0f}, {break_oxide:.0f}"
      f" MV/cm): {field_inter / break_inter:.3f}, {field_oxide / break_oxide:.3f}")

# Tunnelling from the body through both tilted barriers, semiclassical.
exponent, dropped = 0.0, 0.0
barriers = ((interlayer, 3.0, 0.5), (oxide, 2.0, 0.3))
for layer, height, mass in barriers:
    drop = voltage * c0 * layer[0] / layer[1]
    local = height - dropped - drop * (np.arange(2000) + 0.5) / 2000
    assert local.min() > 0
    decay = np.sqrt(2 * mass * const.m_e * e * local) / const.hbar
    exponent += 2 * decay.mean() * layer[0] * 1e-9
    dropped += drop
assert abs(dropped - voltage) < 1e-12
attempt = 1e14
print(f"tunnel barriers {barriers[0][1]}, {barriers[1][1]} eV; masses"
      f" {barriers[0][2]}, {barriers[1][2]}; attempts {attempt:.0e} /s")
print(f"  at {voltage} V: transmission {math.exp(-exponent):.2e},"
      f" escape time {math.exp(exponent) / attempt:.2e} s")
print("TEST DEVIATIONS")
print(f"finite elements {fe_error:.1e}, two-sided {two_sided_error:.1e}")
print(f"400 layers {rounding_error:.1e}, image charge {image_error:.1e}")
print("no test failed")
```

It prints:

```
INPUT, rough values for a gadolinium-oxide gate stack
oxide: 4.0 nm, permittivity 14.0
interlayer: 0.8 nm, permittivity 3.9
depleted body: 1000 nm, permittivity 11.7
charge ripple: 1.0e+11 e/cm2 = 0.01602 uC/cm2
admittance unit eps0/nm = 0.88542 uF/cm2
LONG WAVES
series capacitance C0 = 2.03731 eps0/nm = 1.8039 uF/cm2
equivalent thickness = 1.9143 nm
q^2 coefficient M = 8.3225 eps0 nm
gate side 10% above C0 at q = 0.1622 1/nm, wavelength 38.74 nm
same from C0 + M q^2: q = 0.1565 1/nm
RECURSION AT WAVELENGTH 10 nm, q = 0.62832 1/nm
oxide: x = 2.51327, tanh x = 0.98696, exp(-2x) = 0.00656
  s = 0.11220 nm/eps0, p = 8.68178 eps0/nm, Y = 8.91266 eps0/nm
interlayer: x = 0.50265, tanh x = 0.46420, exp(-2x) = 0.36593
  s = 0.18944 nm/eps0, p = 1.13750 eps0/nm, Y = 3.73837 eps0/nm
TABLE: wavelength nm | gate Y, body Y uF/cm2 | equiv. nm | ripple mV
   inf | 1.8039, 0.0104 | 1.9143 | 8.8311
  1000 | 1.8042, 0.0651 | 1.9140 | 8.5712
   100 | 1.8326, 0.6509 | 1.8842 | 6.4512
    30 | 2.0916, 2.1697 | 1.6509 | 3.7598
    10 | 3.3100, 6.5090 | 1.0432 | 1.6317
     5 | 5.0487, 13.0180 | 0.6840 | 0.8868
q=0 ripple / 10 nm ripple = 5.412
cosh overflows above x = 710.48: in the body below wavelength 8.84 nm
body x at wavelength 5 nm = 1256.6
NEGLECTED EFFECTS (rough inputs); pairs are q=0, wavelength 10 nm
gate screening length 0.05 nm: gate Y -9.245%, -0.208%
oxide permittivity 4.0 (ions frozen): gate Y -59.271%, -33.523%
oxide in-plane permittivity +10%: gate Y +0.000%, +1.153%
doping for this depletion at 0.7 V: 9.052e+14 /cm3, Debye length 135.9 nm
neutral edge with that length: total Y -0.068%, +0.000%
ideally thin mobile sheet (far too strong at short waves) 1e+10 /cm2 at 300 K: total Y +3.416%, +0.631%
ideally thin sheet density matching total Y at q=0: 2.927e+11 /cm2
  thermal band density (mass 0.19, 2 valleys): 4.104e+12 /cm2
  degeneracy ratio there 0.0713, at 1e+10 /cm2 0.00244
atomic spacing parameter, not an error size, (q*0.3 nm)^2: wavelength 10 nm 0.0355, 5 nm 0.1421
interlayer field from depletion charge = 0.0420 MV/cm
fields at 1.0 V across stack: interlayer 5.224, oxide 1.455 MV/cm
  fraction of rough breakdown (10, 4 MV/cm): 0.522, 0.364
tunnel barriers 3.0, 2.0 eV; masses 0.5, 0.3; attempts 1e+14 /s
  at 1.0 V: transmission 5.52e-16, escape time 1.81e+01 s
TEST DEVIATIONS
finite elements 1.7e-07, two-sided 4.4e-06
400 layers 1.3e-16, image charge 2.2e-16
no test failed
```
